# Langmuir-McLean and Fowler-Guggenheim segregation isotherms and the threshold for a coverage jump: test program

```python
# Result under test: solute coverage theta of an interface layer obeys
#   theta/(1-theta) = x/(1-x) * exp(-(dE - W*theta)/kT),   W = z*v,
# and in mean field it jumps with bulk composition x only if W > 4 kT.
# dE: energy of moving one isolated solute from bulk to interface
# v = 2 e_AB - e_AA - e_BB: effective solute-solute attraction
# z: lateral neighbours in the layer; z_bulk: neighbours in the bulk
# w = W/kT; field = (mu - dE)/kT, with mu the bulk exchange potential
import numpy as np
from scipy.constants import k, e, N_A
from scipy.optimize import brentq, fsolve
from scipy.special import gammaln, logsumexp, expit, logit

T, dE, v, z, z_bulk = 600.0, -0.25, 0.06, 6, 12
kT = k * T / e
W, W_bulk = z * v, z_bulk * v
w, w_bulk = W / kT, W_bulk / kT


def stable_coverage(field, w):
    """Solve the isotherm on the branch chosen by the equal-well rule."""
    theta = 0.0 if field < -w / 2 else 1.0
    for _ in range(5000):
        theta = expit(field + w * theta)
    return theta


grid = np.linspace(1e-6, 1 - 1e-6, 200001)
mixing = grid * np.log(grid) + (1 - grid) * np.log(1 - grid)


def minimized_coverage(field, w):
    """Global minimum of the grand potential by direct search."""
    return grid[np.argmin(-field * grid - w * grid**2 / 2 + mixing)]


def log_binomial(n_sites, n):
    return gammaln(n_sites + 1) - gammaln(n + 1) - gammaln(n_sites - n + 1)


# Non-interacting sites: exact canonical sum at fixed total solute
n_interface, n_bulk = 400, 200000
for total in (400, 2000):
    n = np.arange(0, min(n_interface, total) + 1)
    logs = (log_binomial(n_interface, n) + log_binomial(n_bulk, total - n)
            + 4.0 * n)
    mean_n = np.sum(n * np.exp(logs - logsumexp(logs)))
    x_left = (total - mean_n) / n_bulk
    odds = mean_n / (n_interface - mean_n)
    assert abs(odds / (x_left / (1 - x_left) * np.exp(4.0)) - 1) < 1e-3

# Bond counting and variational bound: all states of a 3 x 3 periodic layer
e_AA, e_AB, e_BB = -0.31, -0.27, -0.29
v_test = 2 * e_AB - e_AA - e_BB
states = (np.arange(512)[:, None] >> np.arange(9)) & 1
layer = states.reshape(512, 3, 3)
energy = np.zeros(512)
for shift in ((1, 0), (0, 1), (1, 1)):
    other = np.roll(layer, shift, axis=(1, 2))
    bond = (e_BB * layer * other + e_AA * (1 - layer) * (1 - other)
            + e_AB * (layer * (1 - other) + other * (1 - layer)))
    energy += bond.sum(axis=(1, 2))
number = states.sum(axis=1)
for theta in (0.2, 0.5, 0.7):
    probability = theta**number * (1 - theta)**(9 - number)
    formula = 9 * (z * e_AA / 2 + z * theta * (e_AB - e_AA)
                   - z * v_test * theta**2 / 2)
    assert abs(np.sum(probability * energy) - formula) < 1e-12
for mu_test in (0.1, 0.18, 0.3):
    exact = -kT * logsumexp(-(energy - mu_test * number) / kT)
    trial = 9 * np.min(z * e_AA / 2 + (z * (e_AB - e_AA) - mu_test) * grid
                       - z * v_test * grid**2 / 2 + kT * mixing)
    assert exact < trial

# Isotherm branch and threshold against direct minimization
for w_test in (2.0, 3.9, 4.5, w):
    for offset in (-0.5, -0.05, 0.05, 0.5):
        field = -w_test / 2 + offset
        assert abs(stable_coverage(field, w_test)
                   - minimized_coverage(field, w_test)) < 1e-5


def searched_jump(w_test):
    return (minimized_coverage(-w_test / 2 + 1e-6, w_test)
            - minimized_coverage(-w_test / 2 - 1e-6, w_test))


assert searched_jump(3.98) < 1e-3
assert searched_jump(4.02) > 0.1
near_jump = 2 * stable_coverage(-4.008 / 2, 4.008) - 1
assert abs(near_jump / np.sqrt(3 * (4.008 / 4 - 1)) - 1) < 0.01

# Equal interaction between all pairs of sites: exact finite sum
n_sites = 4000
n = np.arange(n_sites + 1)


def exact_moments(field, w_test):
    logs = (log_binomial(n_sites, n) + field * n
            + w_test * n * (n - 1) / (2 * (n_sites - 1)))
    p = np.exp(logs - logsumexp(logs))
    mean = np.sum(p * n)
    return mean / n_sites, np.sum(p * (n - mean)**2) / n_sites


slope_below = exact_moments(-1.5, 3.0)[1]
assert abs(slope_below * (4 - 3.0) - 1) < 0.01
m5 = 2 * stable_coverage(-2.5, 5.0) - 1
assert abs(m5 - np.tanh(5.0 * m5 / 4)) < 1e-10
assert abs(exact_moments(-2.5, 5.0)[1] / (n_sites * m5**2 / 4) - 1) < 0.01
for offset in (-0.005, 0.005):
    assert abs(exact_moments(-2.5 + offset, 5.0)[0]
               - stable_coverage(-2.5 + offset, 5.0)) < 2e-3

# Worked example: jump and limits of metastability
x_jump = expit((dE - W / 2) / kT)
theta_high = stable_coverage(-w / 2, w)
theta_low = 1 - theta_high
root = np.sqrt(1 - 4 / w)
theta_fold = np.array([(1 - root) / 2, (1 + root) / 2])
x_fold = expit(dE / kT + logit(theta_fold) - w * theta_fold)
curve = expit(dE / kT + logit(grid) - w * grid)
lower = grid < 0.5
assert abs(grid[lower][np.argmax(curve[lower])] - theta_fold[0]) < 1e-4
assert abs(grid[~lower][np.argmin(curve[~lower])] - theta_fold[1]) < 1e-4


# Bulk solubility from a numerical common tangent
def bulk_g(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x) - w_bulk * x**2 / 2


def bulk_slope(x):
    return logit(x) - w_bulk * x


def tangent(u):
    a, b = expit(u)
    return [bulk_slope(a) - bulk_slope(b),
            bulk_g(b) - bulk_g(a) - (b - a) * bulk_slope(a)]


a, b = expit(fsolve(tangent, [-7.5, 7.2], xtol=1e-12))
x_solubility = 1 - stable_coverage(-w_bulk / 2, w_bulk)
assert abs(a / x_solubility - 1) < 1e-6
assert abs(bulk_slope(a) + w_bulk / 2) < 1e-6
dE_limit = -(W_bulk - W) / 2
for change, covered in ((-0.005, True), (0.005, False)):
    field = bulk_slope(a) - (dE_limit + change) / kT
    assert (minimized_coverage(field, w) > 0.5) == covered
x_jump_regular = brentq(lambda x: bulk_slope(x) - (dE - W / 2) / kT,
                        1e-9, x_solubility, xtol=1e-15)
assert x_jump_regular < x_solubility and x_fold[0] < x_solubility


# Correlated triangular layer: scaled decay rates of strips of two widths
def scaled_decay(v_over_kT, width):
    s = ((np.arange(2**width)[:, None] >> np.arange(width)) & 1).astype(float)
    own = np.sum(s * np.roll(s, 1, axis=1), axis=1) - 3 * s.sum(axis=1)
    between = s @ s.T + s @ np.roll(s, 1, axis=1).T
    matrix = np.exp(v_over_kT * (own[:, None] + between))
    size = np.sort(np.abs(np.linalg.eigvals(matrix)))
    return width * np.log(size[-1] / size[-2])


strip_threshold = brentq(lambda r: scaled_decay(r, 5) - scaled_decay(r, 6),
                         0.8, 1.4, xtol=1e-8)
assert abs(strip_threshold / np.log(3) - 1) < 0.01
assert v / kT > np.log(3) > 4 / z

print(f"Temperature T = {T:.0f} K")
print(f"Thermal energy kT = {kT:.5f} eV")
print(f"Isolated-solute segregation energy dE = {dE:.2f} eV")
print(f"Effective pair attraction v = {v:.2f} eV")
print(f"Neighbours: layer z = {z}, bulk z_bulk = {z_bulk}")
print(f"Layer attraction W = {W:.2f} eV")
print(f"Ratio W/kT = {w:.3f}")
print(f"Mean-field threshold W = 4kT = {4*kT:.4f} eV")
print(f"Same threshold = {4*kT*e*N_A/1000:.2f} kJ/mol")
print(f"Mean-field threshold for v = {4*kT/z:.4f} eV")
print(f"Jump composition, ideal bulk = {x_jump:.4e} (fraction)")
print(f"Jump composition, regular bulk = {x_jump_regular:.4e} (fraction)")
print(f"Coverage just below jump = {theta_low:.4f}")
print(f"Coverage just above jump = {theta_high:.4f}")
print(f"Size of coverage jump = {theta_high-theta_low:.4f}")
print(f"Low branch ends: coverage {theta_fold[0]:.4f}, x = {x_fold[0]:.3e}")
print(f"High branch ends: coverage {theta_fold[1]:.4f}, x = {x_fold[1]:.3e}")
print(f"Bulk attraction W_bulk = {W_bulk:.2f} eV")
print(f"Bulk solubility limit = {x_solubility:.4e} (fraction)")
print(f"dE must lie below {dE_limit:.2f} eV for jump before precipitation")
print("Ideal bulk: x/x_jump, x, coverage without and with attraction")
for ratio in (0.1, 0.5, 0.99, 1.01, 2.0):
    x = ratio * x_jump
    field = logit(x) - dE / kT
    print(f"  {ratio:.2f}  {x:.3e}  {expit(field):.4f}  "
          f"{stable_coverage(field, w):.4f}")
print(f"Example ratio v/kT = {v/kT:.4f}")
print(f"Triangular threshold v/kT, mean field = {4/z:.4f}")
print(f"Triangular threshold v/kT, strips 5 and 6 = {strip_threshold:.4f}")
print(f"Triangular threshold v/kT, ln 3 = {np.log(3):.4f}")
print(f"Jump vanishes above, mean field: {W*e/(4*k):.0f} K")
print(f"Jump vanishes above, correlated layer: {v*e/(k*np.log(3)):.0f} K")
print("verified")
```

Running it gives:

```
Temperature T = 600 K
Thermal energy kT = 0.05170 eV
Isolated-solute segregation energy dE = -0.25 eV
Effective pair attraction v = 0.06 eV
Neighbours: layer z = 6, bulk z_bulk = 12
Layer attraction W = 0.36 eV
Ratio W/kT = 6.963
Mean-field threshold W = 4kT = 0.2068 eV
Same threshold = 19.95 kJ/mol
Mean-field threshold for v = 0.0345 eV
Jump composition, ideal bulk = 2.4437e-04 (fraction)
Jump composition, regular bulk = 2.4521e-04 (fraction)
Coverage just below jump = 0.0387
Coverage just above jump = 0.9613
Size of coverage jump = 0.9225
Low branch ends: coverage 0.1738, x = 4.981e-04
High branch ends: coverage 0.8262, x = 1.199e-04
Bulk attraction W_bulk = 0.72 eV
Bulk solubility limit = 9.5832e-04 (fraction)
dE must lie below -0.18 eV for jump before precipitation
Ideal bulk: x/x_jump, x, coverage without and with attraction
  0.10  2.444e-05  0.0031  0.0031
  0.50  1.222e-04  0.0151  0.0170
  0.99  2.419e-04  0.0296  0.0382
  1.01  2.468e-04  0.0301  0.9618
  2.00  4.887e-04  0.0580  0.9830
Example ratio v/kT = 1.1605
Triangular threshold v/kT, mean field = 0.6667
Triangular threshold v/kT, strips 5 and 6 = 1.0984
Triangular threshold v/kT, ln 3 = 1.0986
Jump vanishes above, mean field: 1044 K
Jump vanishes above, correlated layer: 634 K
verified
```
